**k-point spacing from the Fermi velocity**

The program tests the rule $q=\Delta E/(\hbar v)$, where $q$ is the distance between neighbouring k points (with $2\pi$ included), $v$ the Fermi speed and $\Delta E$ the largest energy difference along one band. For copper with $v=1.6\times10^6$ m/s and $\Delta E=0.2$ eV it prints 0.0190 Å⁻¹, and it asserts that free-electron curvature changes this by less than one per cent. For free-electron aluminium it enumerates a mesh with $N=180$ divisions and asserts that the mean neighbour difference is half the largest. It also asserts that explicit sums over equally spaced levels, smeared by an energy $kT$, agree with the Fourier series for the counting error. Direct electron counts on meshes with $N=16$ to 28 are compared with the leading Poisson formula, within a tolerance set by its omitted terms. At $N=20$ and $kT=0.2$ eV the count is off by about 0.1 per cent, although neighbouring energies near the Fermi level differ by up to about 1.9 eV. A plane-wave model with rough form factors checks the band slopes and gives a mean Fermi speed of about 0.8 times the free-electron value.

## Verification by program

```python
"""
Result under test: neighbouring k points a step dk apart differ in energy by
at most about hbar*v*dk near the Fermi level, so dk = dE/(hbar*v).  For copper with
v = 1.6e6 m/s and dE = 0.2 eV this is about 0.02 inverse angstrom.
Symbols: v Fermi speed, kF Fermi wave number, EF Fermi energy, a cubic lattice
constant, N mesh divisions along each primitive reciprocal vector b, kT
smearing energy.  Lengths in nm, energies in eV, k includes the factor 2 pi.
Worked example: aluminium as a nearly-free-electron metal.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

EV = const.e
H2M = const.hbar**2 / (2 * const.m_e) / EV * 1e18     # hbar^2/2m, eV nm^2


def hbar_v(speed):
    """hbar times speed (m/s), in eV nm."""
    return const.hbar * speed / EV * 1e9


def free_electron(a, electrons):
    """kF (1/nm), EF (eV), speed (m/s) for an fcc metal."""
    kf = (3 * np.pi**2 * 4 * electrons / a**3) ** (1 / 3)
    return kf, H2M * kf**2, const.hbar * kf * 1e9 / const.m_e


def damping(x):
    return x / np.sinh(x)


# ---------- copper estimate ----------
target = 0.2
v_cu = 1.6e6
a_cu = 0.361
v_cu_band = 1.1e6
step_cu = target / hbar_v(v_cu)
k_cu = const.m_e * v_cu / const.hbar * 1e-9
step_full = brentq(lambda q: H2M * ((k_cu + q)**2 - k_cu**2) - target, 0, 2)
assert abs(step_full / step_cu - 1) < 0.01    # band curvature is below 1 %
assert abs(step_cu / 10 - 0.02) < 0.002
v_cu_free = free_electron(a_cu, 1)[2]
assert abs(v_cu_free / v_cu - 1) < 0.03
b_cu = 2 * np.pi * np.sqrt(3) / a_cu
n_cu = int(np.ceil(b_cu / step_cu))

# ---------- aluminium: step and mesh ----------
a_al = 0.405
z_al = 3
kf, ef, v_al = free_electron(a_al, z_al)
hv = hbar_v(v_al)
step_al = target / hv
unit = 2 * np.pi / a_al
b_al = np.sqrt(3) * unit
n_al = int(np.ceil(b_al / step_al))
curvature = H2M * step_al**2

# Enumerate the mesh near EF; its points have integer coordinates of equal
# parity in units of unit/N, and (1,1,1) is a nearest-neighbour step.
g = unit / n_al
limit = int(1.05 * kf / g) + 2
differences = []
for z in range(-limit, limit + 1):
    line = np.arange(-limit, limit + 1)
    line = line[(line - z) % 2 == 0]
    x, y = line[:, None], line[None, :]
    energy = H2M * g**2 * (x**2 + y**2 + z**2)
    change = H2M * g**2 * (2 * (x + y + z) + 3)
    differences.append(np.abs(change[np.abs(energy - ef) < 0.1]))
differences = np.concatenate(differences)
largest_linear = hv * b_al / n_al
mean_ratio = differences.mean() / largest_linear
max_ratio = differences.max() / largest_linear
half_fraction = np.mean(differences < largest_linear / 2)
assert abs(mean_ratio - 0.5) < 0.01
assert abs(half_fraction - 0.5) < 0.01
assert 0.98 < max_ratio < 1.02

# ---------- smearing and a row of equally spaced levels ----------
for ratio in (0.13, 0.30):                    # kT / level spacing
    for theta in np.linspace(0.05, 0.95, 10):
        cut = 400
        levels = np.arange(-cut, cut + 1) + theta
        direct = expit(-levels / ratio).sum() - (cut + 0.5 - theta)
        m = np.arange(1, 51)
        series = -np.sum(np.sin(2 * np.pi * m * theta) / (np.pi * m)
                         * damping(2 * np.pi**2 * m * ratio))
        assert abs(direct - series) < 1e-9
kt_room = const.k * 300 / EV
damp_values = [(kt, damping(2 * np.pi**2 * kt / target))
               for kt in (0.2, 0.1, kt_room)]

# ---------- electron count on coarse three-dimensional meshes ----------
kt = 0.2
cell = a_al**3 / 4
integral = quad(lambda k: k**2 * expit((ef - H2M * k**2) / kt),
                0, 2 * kf, points=[kf], epsabs=1e-9, limit=300)[0]
count_exact = cell / np.pi**2 * integral
count_rows = []
relative_sizes = []
for n in (16, 20, 24, 28):
    r = np.arange(-int(1.5 * n), int(1.5 * n) + 1)
    x, y, z = np.meshgrid(r, r, r, indexing="ij", sparse=True)
    mesh = ((x - y) % 2 == 0) & ((x - z) % 2 == 0)
    energy = H2M * (unit / n)**2 * (x**2 + y**2 + z**2)[mesh]
    direct = 2 / n**3 * expit((ef - energy) / kt).sum() - count_exact
    s = np.arange(-4, 5)
    i, j, l = np.meshgrid(s, s, s, indexing="ij")
    keep = ((i + j + l) % 2 == 0) & (i**2 + j**2 + l**2 > 0)
    dist = n * a_al / 2 * np.sqrt((i**2 + j**2 + l**2)[keep])
    formula = -cell * np.sum(kf * np.cos(kf * dist) / (np.pi * dist)**2
                             * damping(np.pi * kt * dist / hv))
    r1 = n * a_al / np.sqrt(2)
    scale = 12 * cell * kf / (np.pi * r1)**2 * damping(np.pi * kt * r1 / hv)
    # omitted terms: 1/(kF R) and a curvature phase, each a few per cent
    assert abs(direct - formula) < 0.12 * scale
    relative_sizes.append(abs(direct) / scale)
    count_rows.append((n, hv * b_al / n, direct, formula))
assert max(relative_sizes) > 0.4              # the oscillation is really there

# ---------- effect of the lattice potential in aluminium ----------
v111, v200 = 0.2, 0.8
s = np.arange(-3, 4)
G = np.array([(i, j, l) for i in s for j in s for l in s
              if (i - j) % 2 == 0 and (i - l) % 2 == 0
              and i * i + j * j + l * l <= 11], dtype=float)
gap2 = np.rint(((G[:, None] - G[None])**2).sum(-1)).astype(int)
potential = np.where(gap2 == 3, v111, 0.0) + np.where(gap2 == 4, v200, 0.0)


def hamiltonian(k):
    """Plane-wave matrices for k given in units of 2 pi / a."""
    kinetic = H2M * unit**2 * ((k[:, None] + G[None])**2).sum(-1)
    h = np.repeat(potential[None], len(k), axis=0)
    d = np.arange(len(G))
    h[:, d, d] += kinetic
    return h


nk = 14
f = np.arange(nk) / nk
frac = np.array(np.meshgrid(f + 0.13 / nk, f + 0.27 / nk, f + 0.41 / nk,
                            indexing="ij")).reshape(3, -1).T
B = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]], dtype=float)
kpts = frac @ B
nearest = ((kpts[:, None] - G[None])**2).sum(-1).argmin(1)
kpts = kpts - G[nearest]
bands, vectors = np.linalg.eigh(hamiltonian(kpts))
mu = brentq(lambda e: 2 * expit((e - bands) / kt).sum() / len(kpts) - z_al,
            0, 25)
ik, ib = np.where(np.abs(bands - mu) < 0.3)
weights = vectors[ik, :, ib]**2
velocity = 2 * H2M * unit * (kpts[ik] + weights @ G)   # hbar*v, eV nm
speed_ratio = np.linalg.norm(velocity, axis=1).mean() / hv
direction = np.ones(3) / np.sqrt(3)
linear = velocity @ direction * step_al
rows = np.arange(len(ik))


def shifted(scale):
    q = scale * step_al / unit * direction
    return np.linalg.eigvalsh(hamiltonian(kpts[ik] + q))[rows, ib]


small = 1e-3
slope = (shifted(small) - shifted(-small)) / (2 * small)
assert np.max(np.abs(slope - linear)) < 0.01 * target
actual = shifted(1.0) - bands[ik, ib]
departure = np.abs(actual - linear)
assert np.median(departure) < 0.01
assert np.max(np.abs(actual)) < 1.05 * target
assert speed_ratio < 1

# ---------- printed numbers ----------
print(f"Target largest energy spacing: {target:.1f} eV")
print(f"Cu speed, given: {v_cu:.2e} m/s")
print(f"Cu hbar*v: {hbar_v(v_cu):.3f} eV nm")
print(f"Cu k step: {step_cu:.3f} 1/nm = {step_cu / 10:.4f} 1/angstrom")
print(f"Cu k step with curvature kept: {step_full:.4f} 1/nm")
print(f"Cu k step without 2 pi: {step_cu / (2 * np.pi):.4f} 1/nm")
print(f"Cu lattice constant, rough input: {a_cu:.3f} nm")
print(f"Cu free-electron speed: {v_cu_free:.3e} m/s")
print(f"Cu reciprocal vector length: {b_cu:.2f} 1/nm")
print(f"Cu mesh divisions N: {n_cu}")
print(f"Cu band speed, rough input: {v_cu_band:.1e} m/s")
print(f"Cu k step at that speed: {target / hbar_v(v_cu_band):.3f} 1/nm")
print(f"Al lattice constant, rough input: {a_al:.3f} nm")
print(f"Al electrons per atom: {z_al}")
print(f"Al kF: {kf:.2f} 1/nm")
print(f"Al EF, free electrons: {ef:.2f} eV")
print(f"Al speed, free electrons: {v_al:.3e} m/s")
print(f"Al hbar*v: {hv:.3f} eV nm")
print(f"Al k step: {step_al:.4f} 1/nm = {step_al / 10:.5f} 1/angstrom")
print(f"Al reciprocal vector length: {b_al:.2f} 1/nm")
print(f"Al mesh divisions N: {n_al}")
print(f"Al full mesh points: {n_al**3:.3e}")
print(f"Al mesh, hbar*v*dk: {largest_linear:.4f} eV")
print(f"Al mesh, mean spacing / (hbar*v*dk): {mean_ratio:.3f}")
print(f"Al mesh, largest spacing / (hbar*v*dk): {max_ratio:.3f}")
print(f"Al curvature term over one step: {curvature * 1000:.2f} meV")
for width, factor in damp_values:
    print(f"Level spacing 0.2 eV, kT {width:.4f} eV: damping {factor:.2e}")
print(f"Spacing / kT at 300 K: {target / kt_room:.2f}")
print(f"Al smearing kT for coarse meshes: {kt:.1f} eV")
print(f"Al exact count at fixed EF: {count_exact:.5f} electrons/cell")
for n, spacing, direct, formula in count_rows:
    print(f"Al N={n}: largest spacing by linear rule {spacing:.2f} eV")
    print(f"  count error, direct: {direct:+.2e} electrons/cell")
    print(f"  count error, formula: {formula:+.2e} electrons/cell")
print(f"Al form factors, rough inputs: {v111:.1f}, {v200:.1f} eV")
print(f"Al EF with lattice potential: {mu:.2f} eV")
print(f"Al states sampled near EF: {len(ik)}")
print(f"Al mean speed / free-electron speed: {speed_ratio:.3f}")
print(f"Al linear-rule error, median: {np.median(departure) * 1000:.2f} meV")
print(f"Al linear-rule error, largest sampled: {departure.max() * 1000:.1f} meV")
print(f"Al largest sampled energy step: {np.abs(actual).max():.3f} eV")
print("all good")
```

Output:

```
Target largest energy spacing: 0.2 eV
Cu speed, given: 1.60e+06 m/s
Cu hbar*v: 1.053 eV nm
Cu k step: 0.190 1/nm = 0.0190 1/angstrom
Cu k step with curvature kept: 0.1886 1/nm
Cu k step without 2 pi: 0.0302 1/nm
Cu lattice constant, rough input: 0.361 nm
Cu free-electron speed: 1.575e+06 m/s
Cu reciprocal vector length: 30.15 1/nm
Cu mesh divisions N: 159
Cu band speed, rough input: 1.1e+06 m/s
Cu k step at that speed: 0.276 1/nm
Al lattice constant, rough input: 0.405 nm
Al electrons per atom: 3
Al kF: 17.49 1/nm
Al EF, free electrons: 11.65 eV
Al speed, free electrons: 2.025e+06 m/s
Al hbar*v: 1.333 eV nm
Al k step: 0.1501 1/nm = 0.01501 1/angstrom
Al reciprocal vector length: 26.87 1/nm
Al mesh divisions N: 180
Al full mesh points: 5.832e+06
Al mesh, hbar*v*dk: 0.1989 eV
Al mesh, mean spacing / (hbar*v*dk): 0.500
Al mesh, largest spacing / (hbar*v*dk): 1.006
Al curvature term over one step: 0.86 meV
Level spacing 0.2 eV, kT 0.2000 eV: damping 1.06e-07
Level spacing 0.2 eV, kT 0.1000 eV: damping 1.02e-03
Level spacing 0.2 eV, kT 0.0259 eV: damping 4.00e-01
Spacing / kT at 300 K: 7.74
Al smearing kT for coarse meshes: 0.2 eV
Al exact count at fixed EF: 3.00109 electrons/cell
Al N=16: largest spacing by linear rule 2.24 eV
  count error, direct: -2.28e-03 electrons/cell
  count error, formula: -2.07e-03 electrons/cell
Al N=20: largest spacing by linear rule 1.79 eV
  count error, direct: -2.92e-03 electrons/cell
  count error, formula: -2.83e-03 electrons/cell
Al N=24: largest spacing by linear rule 1.49 eV
  count error, direct: -1.52e-03 electrons/cell
  count error, formula: -1.59e-03 electrons/cell
Al N=28: largest spacing by linear rule 1.28 eV
  count error, direct: +5.31e-04 electrons/cell
  count error, formula: +4.95e-04 electrons/cell
Al form factors, rough inputs: 0.2, 0.8 eV
Al EF with lattice potential: 11.51 eV
Al states sampled near EF: 325
Al mean speed / free-electron speed: 0.815
Al linear-rule error, median: 1.09 meV
Al linear-rule error, largest sampled: 25.2 meV
Al largest sampled energy step: 0.196 eV
all good
```
